# Appendix: Response of the critical nucleus in an undercooled droplet

## A.1 Setting and question

A germanium droplet is enclosed in a molten oxide flux and held at an undercooling $\Delta T$ = 200 K. The droplet is represented by a model melt with three assumed parameters: a melting temperature $T_m$ = 1200 K at the reference pressure $p_0$, a latent heat $L$ = 2500 J/cm³ per volume of crystal, and a crystal–melt interface energy $g$ = 0.25 J/m². All numbers below belong to this model and are not data of germanium. The premises are as follows.

- The melt has one component. Its temperature $T=T_m-\Delta T$ and its pressure $p$ are fixed by the flux and stay constant while a nucleus forms. The symbols $T_m$ and $L$ refer to melting at $p_0$ throughout.
- The volumes per atom, $v_s$ in the crystal and $v_l$ in the melt, do not depend on temperature or pressure. The nucleus carries no shear stress.
- The interface is sharp and isotropic, and $g$ does not depend on curvature, temperature or pressure.
- In the reference state $p=p_0$, the two phases have equal heat capacities, and nuclei form in the interior of the droplet, not at its boundary with the flux.
- The nucleation rate per volume in the interior is $J=J_0e^{-B}$. Here $B=W^*/k_BT$ is the reduced barrier, $W^*$ is the work of forming the critical nucleus, and $J_0$ is taken to be the same in all states compared.

**Question.** In which direction, and by how much, do the critical radius $r^*$ and the barrier $W^*$ move under each of the following changes, made one at a time? How does the interior rate respond to changes 1 to 5, and which undercooling restores the reference value of $B$ after changes 2 to 6?

1. The undercooling is raised by 10 %, to 220 K.
2. The interface energy is raised by 10 %.
3. The interface energy and the latent heat are both raised by 10 % at fixed $T_m$.
4. The pressure is raised by 100 MPa at fixed $T$. The relative volume change on melting is assumed to be $\varepsilon=(v_l-v_s)/v_s$ = −0.05, so that the model crystal is less dense than its melt.
5. The heat capacity of the melt exceeds that of the crystal by an assumed constant $\Delta c$ = 0.5 J/(cm³ K), counted per volume of crystal.
6. The flux layer opens and the melt touches a flat, rigid wall, on which the crystal has an assumed contact angle $\theta$ = 75°, measured through the crystal.

## A.2 Critical radius and barrier

The driving force is defined as $f=(\mu_l-\mu_s)/v_s$, where the chemical potentials per atom of melt and crystal are both taken at $T$ and $p$. It is positive when the crystal is the stable phase. The Gibbs–Duhem relation for each phase gives

$$df=-s\,dT+\varepsilon\,dp ,$$

where $s$ is the entropy of melting per volume of crystal. At $T_m$ and $p_0$ one has $f=0$ and $s=L/T_m$. For constant $\Delta c$, the relation $T\,\partial s/\partial T=\Delta c$ gives $s=L/T_m+\Delta c\,\ln(T/T_m)$. Integration from the melting point to $T$ and $p$ yields

$$f=\frac{L\,\Delta T}{T_m}+\varepsilon\,(p-p_0)-\Delta c\,T_m\,\varphi(u),\qquad \varphi(u)=u+(1-u)\ln(1-u), \tag{A1}$$

with $u=\Delta T/T_m$. The function $\varphi$ and its slope vanish at $u=0$, and $\varphi''=1/(1-u)$. Hence $\varphi$ starts as $u^2/2$ and exceeds that value for $0<u<1$.

With an isotropic interface, the shape of least energy at given volume is a sphere. Forming a crystalline sphere of radius $r$ takes the work

$$W(r)=-\frac{4\pi}{3}r^3f+4\pi r^2g . \tag{A2}$$

For $f>0$ the derivative $dW/dr=4\pi r\,(2g-fr)$ has one positive zero. There $d^2W/dr^2=-8\pi g$, so this point is a maximum: smaller crystals lower the free energy by melting and larger ones by growing. Its position and height are

$$r^*=\frac{2g}{f},\qquad W^*=\frac{16\pi g^3}{3f^2}=\frac{4\pi}{3}\,g\,r^{*2}. \tag{A3}$$

The barrier is thus one third of the interface energy of the critical sphere. In the reference state $f=L\Delta T/T_m$, and

$$r^*=\frac{2gT_m}{L\,\Delta T},\qquad W^*=\frac{16\pi g^3T_m^2}{3L^2\Delta T^2}. \tag{A4}$$

Equation (A4) holds at $p=p_0$ when $\Delta c=0$. For $\Delta c\neq0$ it is the leading term at small undercooling, because the last term of (A1) is of second order in $\Delta T$.

The reference state has $T$ = 1000 K and $f$ = 417 J/cm³. This gives $r^*$ = 1.20 nm, $W^*$ = 9.41 eV and $B$ = 109.

## A.3 Prediction by reasoning

Logarithmic differentiation of (A3) and of the rate law gives the first-order rules

$$\frac{\delta r^*}{r^*}=\frac{\delta g}{g}-\frac{\delta f}{f},\qquad \frac{\delta W^*}{W^*}=3\,\frac{\delta g}{g}-2\,\frac{\delta f}{f}, \tag{A5}$$

$$\frac{\delta B}{B}=\frac{\delta W^*}{W^*}-\frac{\delta T}{T},\qquad \delta\ln J=-B\,\frac{\delta B}{B}. \tag{A6}$$

For changes 1 to 5 it is therefore enough to find what happens to $g$, $f$ and $T$. A relative change of the reduced barrier enters the logarithm of the rate multiplied by $-B$.

**Change 1: deeper undercooling.** The driving force grows in proportion to $\Delta T$, so the volume term of (A2) overtakes the interface term at a smaller radius. The radius should fall by 10 % and the barrier by 20 %. Cooling also lowers $k_BT$, which opposes the fall of $B$:

$$\frac{\delta B}{B}=-\left(2-\frac{\Delta T}{T}\right)\frac{\delta(\Delta T)}{\Delta T}. \tag{A7}$$

The bracket is positive for $\Delta T<2T_m/3$ and equals 1.8 in the reference state. Thus $B$ should fall by 18 %, and the rate should rise.

**Change 2: larger interface energy.** The driving force is unchanged, so the radius grows in proportion to $g$, by 10 %. The barrier contains one factor of $g$ directly and two more through the area of the critical sphere. It should rise by 30 %, and the rate should fall.

**Change 3: interface energy and latent heat together.** Both terms of (A2) are multiplied by the same factor. The maximum stays at the same radius, and its height rises by that factor, here by 10 %. The rate should fall, but by less than in change 2.

**Change 4: higher pressure.** With $\varepsilon<0$ the material expands on freezing and does work against the applied pressure. The driving force therefore drops, by $|\varepsilon|(p-p_0)$ = 5.0 J/cm³, or 1.2 % of its value. The radius should rise by 1.2 % and the barrier by 2.4 %. Setting $f=0$ in (A1) expresses the same effect as a shift of the melting point by $\varepsilon(p-p_0)T_m/L$, which is the Clausius–Clapeyron relation. The melting point is lowered by 2.4 K, and the droplet is that much less undercooled. For $\varepsilon>0$ all these signs would be reversed.

**Change 5: unequal heat capacities.** With $\Delta c>0$ the melt loses entropy faster on cooling than the crystal does. The entropy of melting shrinks, and the driving force, which is its integral over the undercooled range, falls short of the linear law. With $\varphi\approx u^2/2$,

$$\frac{\delta f}{f}\approx-\frac{\Delta c\,\Delta T}{2L}.$$

The radius should rise by 2.0 % and the barrier by 4.0 %.

**Change 6: contact with a wall.** Let $g_{wl}$ and $g_{ws}$ be the energies of the wall against melt and crystal, and let the contact line carry no energy. Young's relation reads $g\cos\theta=g_{wl}-g_{ws}$, so covering the wall with crystal changes the energy by $-g\cos\theta$ per area. The radius of curvature should not change, because the balance $2g/r^*=f$ at the crystal–melt interface does not contain the wall.

At $\theta=\pi/2$ the wall term vanishes, the nucleus is a hemisphere, and the barrier is half that of the sphere. The barrier is a stationary value of the work with respect to size and shape. To first order in $\cos\theta$ it therefore changes by the wall term of the unaltered hemisphere, $-\pi r^{*2}g\cos\theta$. Division by $4\pi g r^{*2}/3$ gives

$$\frac{W^*_{\rm wall}}{W^*}\approx\frac12-\frac34\cos\theta . \tag{A8}$$

The barrier should fall by 69.4 %.

## A.4 Calculation

For changes 1 to 5, the new driving force follows from (A1) and the new radius and barrier from (A3), without linearisation.

For change 6 the nucleus is a spherical cap with radius of curvature $r$. Its volume is $\frac{\pi}{3}r^3(2-3\cos\theta+\cos^3\theta)$, its curved area is $2\pi r^2(1-\cos\theta)$, and its base has the area $\pi r^2\sin^2\theta$. The two interface terms add up to

$$2\pi r^2g\,(1-\cos\theta)-\pi r^2g\cos\theta\,\sin^2\theta=\pi r^2g\,(2-3\cos\theta+\cos^3\theta).$$

The volume and interface terms carry the same angular factor, so that

$$W_{\rm wall}(r)=S(\theta)\,W(r),\qquad S(\theta)=\frac12-\frac34\cos\theta+\frac14\cos^3\theta . \tag{A9}$$

The maximum stays at $r^*$, and the barrier is multiplied by $S$ = 0.310. The rate law of A.1 applies to the interior, so no rate is assigned to the wall.

**Table A1.** Calculated states of the model droplet.

| State | $f$ (J/cm³) | $r^*$ (nm) | Barrier (eV) | $B$ |
|---|---|---|---|---|
| Reference | 416.7 | 1.200 | 9.41 | 109.2 |
| 1. Undercooling | 458.3 | 1.091 | 7.78 | 92.1 |
| 2. Interface energy | 416.7 | 1.320 | 12.53 | 145.4 |
| 3. $g$ and $L$ | 458.3 | 1.200 | 10.35 | 120.1 |
| 4. Pressure | 411.7 | 1.215 | 9.64 | 111.9 |
| 5. Heat capacity | 407.8 | 1.226 | 9.82 | 114.0 |
| 6. Wall | 416.7 | 1.200 | 2.92 | 33.9 |

**Table A2.** Response relative to the reference state, whose rate is $J_{\rm ref}$. Each entry gives the prediction of A.3 first and the calculated value second.

| Change | Radius (%) | Barrier (%) | $\log_{10}(J/J_{\rm ref})$ |
|---|---|---|---|
| 1 | -10.00 / -9.09 | -20.0 / -17.4 | +8.54 / +7.43 |
| 2 | +10.00 / +10.00 | +30.0 / +33.1 | -14.23 / -15.70 |
| 3 | 0 / 0 | +10.0 / +10.0 | -4.74 / -4.74 |
| 4 | +1.20 / +1.21 | +2.40 / +2.44 | -1.14 / -1.16 |
| 5 | +2.00 / +2.17 | +4.00 / +4.38 | -1.90 / -2.08 |
| 6 | 0 / 0 | -69.4 / -69.0 | not assigned |

Every predicted sign is confirmed. In change 3 the prediction and the calculation coincide, because the barrier is linear in the common factor. In the other five cases the calculated barrier lies above the predicted one. For changes 1, 2 and 4 the reason is that $f^{-2}$ and $g^3$ are convex functions and lie above their tangents. In change 5 the inequality $\varphi>u^2/2$ adds to this effect. In change 6 the difference between (A9) and (A8) is $\frac14\cos^3\theta$, which is positive for an acute angle.

The exponential rate law magnifies these differences. The first-order prediction overestimates the rate by a factor of 13 in change 1 and by a factor of 30 in change 2. The same sensitivity means that a small change of $g$ suffices to lower the rate tenfold. Since $B\propto g^3$, the required relative increase is $(1+\ln 10/B)^{1/3}-1$, or 0.70 %.

## A.5 The undercooling that compensates a change

The rise of $B$ in changes 2 to 5 can be offset by further cooling. Setting the sum of the effect of the change and that of (A7) to zero predicts the shift

$$\delta(\Delta T)\approx\frac{\Delta T}{2-\Delta T/T}\;\frac{\delta W^*}{W^*}, \tag{A10}$$

where $\delta W^*/W^*$ is the first-order effect of the change at the original temperature. The coefficient amounts to 1.11 K for each per cent of barrier.

Without linearisation, the compensating undercooling $\Delta T'$ solves

$$\frac{S\,g'^3}{(T_m-\Delta T')\,f'^2}=\frac{g^3}{T f^2}. \tag{A11}$$

The right side belongs to the reference state. On the left, $g'$ is the interface energy after the change, $f'$ is (A1) evaluated at $\Delta T'$ with the changed parameters, and $S=1$ for changes 2 to 5. The root is taken on the branch where $f'>0$ and $B$ falls with increasing undercooling.

**Table A3.** Additional undercooling $\Delta T'-\Delta T$ that restores the reference values of $B$ and $J$.

| Change | Predicted by (A10) (K) | Calculated from (A11) (K) |
|---|---|---|
| 2. Interface energy | 33.3 | 34.9 |
| 3. $g$ and $L$ | 11.1 | 10.9 |
| 4. Pressure | 2.67 | 2.67 |
| 5. Heat capacity | 4.44 | 4.96 |

In change 4 the additional undercooling exceeds the melting-point depression of 2.4 K. Cooling by that depression restores $f$ and $W^*$, but it does so at a lower $k_BT$, which leaves $B$ above its reference value.

For the wall, (A11) reduces to $\Delta T'^2(T_m-\Delta T')=S\,\Delta T^2\,T$. Because $S<1$, the root lies at a smaller undercooling, where $T_m-\Delta T'>T$. It follows that $\Delta T'$ is below $\sqrt S\,\Delta T$ = 111 K. Solving the cubic gives $\Delta T'$ = 107 K. A nucleus on the wall thus meets, at a temperature 93.5 K higher, the same reduced barrier that a nucleus in the interior of the flux-enclosed model droplet meets at an undercooling of 200 K.